\section{Voronoi cell topology and the mean face number of Poisson points}

\subsection{Premises and conventions}

Atoms are represented by points in three-dimensional space, called nuclei. The Voronoi cell of a nucleus is the closed set of positions that are at least as near to it as to every other nucleus. Two sets of premises are used.

\emph{Topological premises.} (T1) Each cell is bounded and has finitely many faces. (T2) No vertex of the tessellation is equidistant from more than four nearest nuclei. A tessellation with these two properties is called generic here.

\emph{Statistical premise.} (S) The nuclei form a homogeneous Poisson process $\Phi$ of number density $\rho$: the number of nuclei in a region of volume $v$ is Poisson distributed with mean $\rho v$, and the numbers in disjoint regions are independent.

For one cell, $F$, $E$ and $V$ are the numbers of faces, edges and vertices, and $F_n$ is the number of faces with $n$ edges. The Voronoi index is written $\langle F_3,F_4,F_5,F_6\rangle$. Angle brackets around a single quantity denote the average over cells with equal weight for each nucleus. For a region $B$ of volume $|B|$ this means
\begin{equation}
\langle V\rangle=\frac{1}{\rho|B|}\,\mathbb{E}\sum_{x\in\Phi\cap B}V(x),
\label{eq:avg}
\end{equation}
where $V(x)$ belongs to the cell of nucleus $x$ and $\mathbb{E}$ is the expectation over the process. The same definition applies to $F$ and $E$.

\subsection{Relations for a single generic cell}

A cell is an intersection of half-spaces, one for each other nucleus, bounded by the perpendicular bisector planes. By (T1) it is a bounded convex polyhedron, so Euler's theorem applies:
\begin{equation}
V-E+F=2 .
\label{eq:euler}
\end{equation}

At a vertex of the cell, the normals of the bisector planes through that vertex span three-dimensional space, since otherwise the planes would share a line and the point would not be a corner. At least three planes therefore meet there. Each of them belongs to one further nucleus at the same distance as the cell's own nucleus, so (T2) allows at most three. Exactly three planes with linearly independent normals meet at the vertex. Near it the cell is a trihedral cone, with three faces and three edges. Each edge has two ends, hence
\begin{equation}
\frac{V}{2}=\frac{E}{3} .
\label{eq:valence}
\end{equation}
Inserting this into Eq.~(\ref{eq:euler}) gives $F-V/2=2$, and therefore
\begin{equation}
V=2F-4,\qquad E=3F-6 .
\label{eq:VE}
\end{equation}

Each edge of the polyhedron borders two of its faces. Counting edges face by face thus gives $\sum_n nF_n=2E$. With $\sum_nF_n=F$ and Eq.~(\ref{eq:VE}),
\begin{equation}
\sum_n(6-n)F_n=6F-2E=6F-(6F-12)=12 .
\label{eq:twelve}
\end{equation}
The hexagons drop out of this sum, so the rule leaves $F_6$ free. Since the right-hand side is positive, each generic cell has at least one face with fewer than six edges. If a cell has pentagons and hexagons alone, it has exactly twelve pentagons.

For a collection of cells, let $\langle n\rangle$ be the number of edges per face, with every face of every cell given the same weight. Averaging $\sum_n nF_n=6F-12$ over cells and dividing by $\langle F\rangle$ yields
\begin{equation}
\langle n\rangle=\frac{\langle\sum_n nF_n\rangle}{\langle F\rangle}
=6-\frac{12}{\langle F\rangle}.
\label{eq:nbar}
\end{equation}
The weighting matters. If the ratio $2E/F$ is first formed in each cell and then averaged over cells, the result is $6-12\langle 1/F\rangle$. By Jensen's inequality for the convex function $1/F$, this is at most the value in Eq.~(\ref{eq:nbar}).

Topology relates $\langle V\rangle$, $\langle E\rangle$, $\langle n\rangle$ and $\langle F\rangle$ to one another but leaves $\langle F\rangle$ open. Premise (S) fixes it.

\subsection{Poisson cells are generic}

To establish (T1), divide space around a nucleus at the origin into finitely many cones, so narrow that any two directions in one cone differ by less than $60^\circ$. Each cone has infinite volume, so with probability one it contains another nucleus $x$. Let $y$ be a position in the same cone with $|y|>|x|$, and let $\theta$ be the angle between $x$ and $y$. Then
\begin{equation}
|y-x|^2-|y|^2=|x|\left(|x|-2|y|\cos\theta\right)<0,
\end{equation}
because $2\cos\theta>1$. Such a position is nearer to $x$ than to the origin and lies outside the cell. The cell is therefore bounded in each cone, and hence bounded. If it lies within some distance of its nucleus, only nuclei within twice that distance can contribute a face, and there are finitely many of those.

For (T2), the Slivnyak--Mecke theorem is used. It states that for a Poisson process and a non-negative function $f$,
\begin{equation}
\mathbb{E}\sum_{x_1,\dots,x_m}f(x_1,\dots,x_m;\Phi)
=\rho^m\!\int\!\mathbb{E}\,f(x_1,\dots,x_m;\Phi\cup\{x_1,\dots,x_m\})\,dx_1\cdots dx_m ,
\label{eq:mecke}
\end{equation}
where the sum runs over ordered $m$-tuples of distinct nuclei. Take $m=5$ and let $f$ indicate that the five points lie on a common sphere. Those quintuples fill a set of zero volume in the fifteen-dimensional integration space, so the expected number of them is zero. The same argument with $m=4$ excludes four coplanar nuclei. Poisson cells thus satisfy Eqs.~(\ref{eq:VE})--(\ref{eq:nbar}) with probability one.

\subsection{The mean vertex number as an integral}

Four nuclei that are not coplanar lie on one sphere, with centre $c$ and radius $r$. If the ball inside contains no other nucleus, $c$ is equidistant from the four and no nucleus is nearer. The point $c$ then belongs to all four cells, and three bisector planes with independent normals cross there, so it is a vertex of each cell. Conversely, each vertex has four nearest nuclei, whose sphere is empty. Vertices and quadruples with an empty sphere are in one-to-one correspondence.

The vertices of the cell of $x_1$ are therefore counted by the unordered triples $\{x_2,x_3,x_4\}$ that complete an empty sphere. A triple has $3!$ orderings. The ball is free of further nuclei with probability $\exp(-4\pi\rho r^3/3)$. Equations~(\ref{eq:avg}) and (\ref{eq:mecke}) give
\begin{equation}
\langle V\rangle=\frac{\rho^3}{3!\,|B|}\int_{x_1\in B}
e^{-4\pi\rho r^3/3}\,dx_1\,dx_2\,dx_3\,dx_4 .
\label{eq:Vint}
\end{equation}

The new variables are the centre $c$, the radius $r$ and four unit vectors $u_i$, with
\begin{equation}
x_i=c+r\,u_i,\qquad i=1,\dots,4 .
\label{eq:sub}
\end{equation}
A small change gives $dx_i=dc+u_i\,dr+r\,du_i$, where $du_i$ is perpendicular to $u_i$. Resolve each $dx_i$ along $u_i$ and along two directions perpendicular to it. The component along $u_i$ is
\begin{equation}
u_i\cdot dx_i=u_i\cdot dc+dr ,
\end{equation}
which is free of the $du_i$. The Jacobian matrix is consequently block triangular. The eight perpendicular components contribute $r^8$. The four components along $u_i$ contribute the determinant with rows $(u_i,1)$, whose modulus is $6\Delta$, where $\Delta$ is the volume of the tetrahedron with corners $u_1,\dots,u_4$. Hence
\begin{equation}
dx_1\,dx_2\,dx_3\,dx_4=6\Delta\,r^8\,dc\,dr\,du_1\,du_2\,du_3\,du_4 ,
\label{eq:jac1}
\end{equation}
where $du_i$ now denotes the area element on the unit sphere.

For fixed $r$ and $u_i$, the condition $x_1\in B$ restricts $c$ to a translated copy of $B$. The integral over $c$ equals $|B|$ and cancels the denominator of Eq.~(\ref{eq:Vint}). What remains is a product,
\begin{equation}
\langle V\rangle=\frac{\rho^3}{6}\,R\,J,\qquad
R=\int_0^\infty r^8e^{-4\pi\rho r^3/3}\,dr,\qquad
J=\int 6\Delta\,du_1\,du_2\,du_3\,du_4 .
\label{eq:product}
\end{equation}

In the radial factor set $k=4\pi\rho/3$ and $w=kr^3$, so that $r^8dr=w^2dw/(3k^3)$. Then
\begin{equation}
R=\frac{1}{3k^3}\int_0^\infty w^2e^{-w}\,dw=\frac{2}{3k^3}
=\frac{9}{32\pi^3\rho^3}.
\label{eq:R}
\end{equation}
The density cancels in Eq.~(\ref{eq:product}), so the mean vertex number is independent of $\rho$.

\subsection{The angular integral}

Three points $u_1,u_2,u_3$ on the unit sphere span a plane. Let $n$ be its unit normal pointing away from the origin and $p$ its distance from the origin, with $0<p<1$. Triples whose plane contains the origin have zero measure. The plane cuts the sphere in a circle of radius $s=\sqrt{1-p^2}$. With unit vectors $e_1,e_2$ perpendicular to $n$ and to each other, the points are
\begin{equation}
u_i=p\,n+s\,\epsilon_i,\qquad
\epsilon_i=\cos\varphi_i\,e_1+\sin\varphi_i\,e_2 .
\label{eq:circle}
\end{equation}

The area elements $du_1\,du_2\,du_3$ have to be expressed by $n$, $p$ and the three angles. Let $n$ change by $dn=\alpha e_1+\beta e_2$. Orthonormality requires $n\cdot de_1=-\alpha$ and $n\cdot de_2=-\beta$. The remaining freedom is a rotation of $e_1,e_2$ about $n$. It shifts all $\varphi_i$ by a common amount linear in $\alpha$ and $\beta$, which leaves the Jacobian determinant unchanged, so one may take $de_1=-\alpha n$ and $de_2=-\beta n$. Two orthogonal unit tangents to the sphere at $u_i$ are
\begin{equation}
m_i=s\,n-p\,\epsilon_i,\qquad
t_i=-\sin\varphi_i\,e_1+\cos\varphi_i\,e_2 .
\end{equation}
With $ds=-p\,dp/s$ and $s^2+p^2=1$, the components of $du_i$ are
\begin{align}
m_i\cdot du_i&=\frac{dp}{s}-\alpha\cos\varphi_i-\beta\sin\varphi_i ,
\label{eq:mcomp}\\
t_i\cdot du_i&=s\,d\varphi_i+p\left(-\alpha\sin\varphi_i+\beta\cos\varphi_i\right).
\label{eq:tcomp}
\end{align}
The first line is free of $d\varphi_i$, so the Jacobian is again block triangular. The tangents $t_i$ contribute $s^3$. The tangents $m_i$ contribute $1/s$ times the modulus of the determinant with rows $(1,\cos\varphi_i,\sin\varphi_i)$. That modulus is $2\sigma$, where $\sigma$ is the area of the triangle with corners at angles $\varphi_i$ on a circle of unit radius. Therefore
\begin{equation}
du_1\,du_2\,du_3=2\sigma s^2\,dn\,dp\,d\varphi_1\,d\varphi_2\,d\varphi_3 ,
\label{eq:jac2}
\end{equation}
where $dn$ is the area element of the unit sphere of normals.

The triangle $u_1u_2u_3$ has area $\sigma s^2$. With $z=n\cdot u_4$, the fourth corner lies at height $|z-p|$ above its plane, so
\begin{equation}
6\Delta=6\cdot\tfrac13\,\sigma s^2\,|z-p|=2\sigma s^2\,|z-p| .
\label{eq:tetra}
\end{equation}
The area element of the sphere is $dz$ times the azimuthal angle element about $n$. The integral over $u_4$ becomes
\begin{equation}
\int|z-p|\,du_4=2\pi\int_{-1}^{1}|z-p|\,dz
=2\pi\,\frac{(1+p)^2+(1-p)^2}{2}=2\pi(1+p^2).
\label{eq:u4}
\end{equation}

Combining Eqs.~(\ref{eq:jac2})--(\ref{eq:u4}), and using $4\pi$ for the integral over $n$,
\begin{equation}
J=32\pi^2\int_0^1(1-p^2)^2(1+p^2)\,dp\;
\int \sigma^2\,d\varphi_1\,d\varphi_2\,d\varphi_3 .
\label{eq:J1}
\end{equation}
One factor of $\sigma$ comes from the Jacobian and one from the tetrahedron, so the area enters squared and its modulus signs disappear. The integral over $p$ is
\begin{equation}
\int_0^1(1-p^2-p^4+p^6)\,dp=1-\frac13-\frac15+\frac17=\frac{64}{105}.
\label{eq:pint}
\end{equation}
Expanding the determinant gives
\begin{equation}
2\sigma=\left|\sin(\varphi_2-\varphi_1)+\sin(\varphi_3-\varphi_2)+\sin(\varphi_1-\varphi_3)\right| .
\label{eq:area}
\end{equation}
In the square of this sum, each squared sine averages to $1/2$ over the angles. Each product of two different sines contains an angle that occurs in one of its factors alone, and integration over that angle gives zero. Hence
\begin{equation}
\int \sigma^2\,d\varphi_1\,d\varphi_2\,d\varphi_3
=(2\pi)^3\cdot\frac14\cdot\frac32=3\pi^3 ,
\label{eq:A2}
\end{equation}
and
\begin{equation}
J=32\pi^2\cdot\frac{64}{105}\cdot3\pi^3=\frac{2^{11}\pi^5}{35}.
\label{eq:J}
\end{equation}

\subsection{Meijering's result}

Equations~(\ref{eq:product}), (\ref{eq:R}) and (\ref{eq:J}) give
\begin{equation}
\langle V\rangle=\frac16\cdot\frac{9}{32\pi^3}\cdot\frac{2^{11}\pi^5}{35}
=\frac{96\pi^2}{35}.
\label{eq:Vmean}
\end{equation}
The relation $V=2F-4$ holds in each cell and is linear, so it also holds for the averages. This yields
\begin{equation}
\langle F\rangle=2+\frac{\langle V\rangle}{2}=2+\frac{48\pi^2}{35}.
\label{eq:meijering}
\end{equation}
Numerically, $\langle F\rangle=15.54$. The result rests on (S) alone, since (T1) and (T2) were derived from it.

\subsection{Illustration: body-centred cubic iron}

Consider an atom in the interior of an iron electrode layer of a magnetic memory stack. Iron is listed as body-centred cubic (Sha 2006). The layer is modelled as a perfect lattice with cubic edge $a$, and lengths are measured in units of $a$.

With the nucleus at the origin, the six neighbours of type $(1,0,0)$ and the eight of type $(\frac12,\frac12,\frac12)$ confine the cell to the polyhedron
\begin{equation}
|x|,\,|y|,\,|z|\le\tfrac12,\qquad |x|+|y|+|z|\le\tfrac34 .
\label{eq:to}
\end{equation}
The second condition alone describes an octahedron of volume $\frac43(\frac34)^3=\frac{9}{16}$. The first removes six caps. They do not overlap, because two coordinates above $\frac12$ in modulus would violate the second condition. Each cap has volume $\int_0^{1/4}2q^2\,dq=\frac{1}{96}$, which leaves
\begin{equation}
\frac{9}{16}-\frac{6}{96}=\frac12 .
\label{eq:vol}
\end{equation}
The cubic unit cell has unit volume and holds two atoms, and all Voronoi cells of the lattice are congruent, so the Voronoi cell also has volume $\frac12$. It is contained in the polyhedron (\ref{eq:to}) and has the same volume, hence the two coincide. More distant atoms add no face.

At a corner of this polyhedron, at most one of the planes $|x|,|y|,|z|=\frac12$ is active, since the caps do not overlap. At least two octahedral planes must then be active, which requires a vanishing coordinate. Two vanishing coordinates would make the third $\frac34$, above the limit $\frac12$. The corners are thus the 24 points obtained from $(0,\pm\frac14,\pm\frac12)$ by permutation. Each lies on one cube plane and two octahedral planes, so three faces meet there and Eq.~(\ref{eq:VE}) applies. By symmetry the six cube faces have $24/6=4$ corners each, and the eight octahedral faces have $2\cdot24/8=6$. The cell is the truncated octahedron $\langle0,6,0,8\rangle$, with $F=14$, $V=24$ and $E=36$. The sum rule (\ref{eq:twelve}) reads $2\cdot6+0\cdot8=12$.

The table compares this cell with the average cell of Poisson points. A face is shared by two cells and a vertex by four, so the numbers per atom are $F/2$ and $V/4$.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & bcc iron & Poisson points \\
\hline
Faces per cell & 14 & 15.54 \\
Vertices per cell & 24 & 27.07 \\
Edges per cell & 36 & 40.61 \\
Edges per face & 5.143 & 5.228 \\
Faces per atom & 7 & 7.768 \\
Vertices per atom & 6 & 6.768 \\
\hline
\end{tabular}
\end{center}

Replacing the lattice by Poisson points raises the mean face number by 1.54, or 11.0 per cent. The mean number of edges per face rises by 0.085. Both comparisons are independent of the lattice parameter, because the lattice cell keeps its shape under uniform scaling and the Poisson average is independent of density.